\section*{Gradient-elastic tensor at cubic sites and quadrupole splitting in biaxial films}

\section{Strain at a cubic nuclear site}

A nucleus with spin $I\ge1$ at a site of cubic symmetry gives a single magnetic resonance line, because the electric field gradient there vanishes. If the crystal is a thin film held to a substrate of different lattice spacing, the strain lowers the site symmetry and the line in general divides into $2I$ components. Their spacing depends on the film plane, on the field direction, and on the material constants that connect strain with field gradient.

Let $\phi$ be the electrostatic potential of all charges outside the nucleus. The field gradient $V_{ij}$ is the traceless part of $\partial_i\partial_j\phi$ at the nucleus. Electron density at the nucleus adds an isotropic term, which shifts all orientations of the nuclear spin equally and is therefore left out. Indices refer to the cube axes $x,y,z$.

In the unstrained crystal $V_{ij}=0$. The threefold axis makes the three diagonal elements equal, and the zero trace makes them vanish; a twofold rotation about a cube axis reverses two of the off-diagonal elements, and the three such rotations together remove them all. A rigid rotation of the crystal would only rotate this zero tensor. To first order, and in the absence of a macroscopic electric field, the field gradient therefore depends on the symmetric strain $\epsilon_{ij}$ alone:
\begin{equation}
V_{ij}=\sum_{kl}S_{ijkl}\,\epsilon_{kl}.
\label{response}
\end{equation}
The tensor $S$ is symmetric in $ij$ and in $kl$. It includes the response of the electrons and any internal displacement of atoms that accompanies the strain, since both are linear in $\epsilon$ and obey the site symmetry. At sites of symmetry T or T$_d$ a macroscopic electric field would add a term linear in that field. Strain can create such a field in a piezoelectric crystal, for instance along the normal of a $(111)$ film, where it would change the apparent value of the shear constant; it is taken as zero here. In the contracted notation used below the shear components of strain are $2\epsilon_{yz}$, $2\epsilon_{xz}$ and $2\epsilon_{xy}$.

\section{Reduction to two constants}

A twofold rotation about $z$ reverses $x$ and $y$. A component of $S$ is thus multiplied by $(-1)^{n_x+n_y}$, where $n_x$ is the number of times $x$ occurs among its four indices, and so on. Invariance under the three twofold rotations requires $n_x+n_y$, $n_y+n_z$ and $n_x+n_z$ to be even, so the three numbers have the same parity. Their sum is four, which excludes three odd numbers. Each label therefore occurs an even number of times, and the surviving components are of the types $S_{xxxx}$, $S_{xxyy}$ and $S_{yzyz}$.

The threefold rotation $x\to y\to z\to x$ then gives
\begin{align}
S_{xxxx}&=S_{yyyy}=S_{zzzz}\equiv S_{11},\nonumber\\
S_{xxyy}&=S_{yyzz}=S_{zzxx}\equiv S_{12},\nonumber\\
S_{xxzz}&=S_{yyxx}=S_{zzyy}\equiv S_{13},\nonumber\\
S_{yzyz}&=S_{zxzx}=S_{xyxy}\equiv S_{44}.
\end{align}
These operations make up the group T. Adding inversion gives T$_h$ and changes nothing, because $S$ has an even number of indices.

The groups T$_d$, O and O$_h$ contain a further operation that exchanges $x$ and $y$, apart from signs: a diagonal mirror or a fourfold rotation. Since every label occurs an even number of times, the signs cancel. The exchange turns $S_{xxyy}$ into $S_{yyxx}$, hence $S_{12}=S_{13}$.

The trace of $V$ must vanish for every strain. Taking $\epsilon_{xx}$ as the only nonzero strain component,
\begin{equation}
0=S_{xxxx}+S_{yyxx}+S_{zzxx}=S_{11}+S_{13}+S_{12}.
\label{trace}
\end{equation}
For site groups T$_d$, O and O$_h$ this becomes
\begin{equation}
S_{12}=-\tfrac12S_{11}.
\end{equation}

For T and T$_h$ only the sum rule (\ref{trace}) remains, and there are three independent constants. This difference is not formal. A cluster of point charges with T symmetry, in which the charges follow the strain non-affinely, gives $S_{12}/S_{11}=-0.2008$ and $S_{13}/S_{11}=-0.7992$; the corresponding T$_d$ cluster gives $-0.5000$ for both. The group that matters is that of the nuclear site: a cubic crystal can also contain sites of lower symmetry, to which this reduction does not apply.

With two constants, (\ref{response}) reads
\begin{align}
V_{xx}&=S_{11}\epsilon_{xx}-\tfrac12S_{11}(\epsilon_{yy}+\epsilon_{zz})\nonumber\\
&=\tfrac32S_{11}\left(\epsilon_{xx}-\tfrac13\mathrm{tr}\,\epsilon\right),
\label{diag}\\
V_{yz}&=S_{yzyz}\epsilon_{yz}+S_{yzzy}\epsilon_{zy}=2S_{44}\epsilon_{yz},
\label{shear}
\end{align}
and cyclically. The factor 2 in (\ref{shear}) belongs to tensor strain; in terms of the contracted shear $2\epsilon_{yz}$ the coefficient is $S_{44}$.

Hydrostatic strain, $\epsilon_{ij}\propto\delta_{ij}$, produces no field gradient. If the response were isotropic, $V_{ij}$ would be one constant times the traceless strain for diagonal and off-diagonal elements alike. This requires $\tfrac32S_{11}=2S_{44}$, or $S_{44}=\tfrac34S_{11}$. Cubic symmetry does not impose this relation.

\section{Field gradient of a biaxially strained film}

Let the film have unit normal $\mathbf n$, equal strain $\epsilon_\parallel$ along all in-plane directions, and strain $\epsilon_\perp$ along the normal, without shear between plane and normal. With $D=\epsilon_\perp-\epsilon_\parallel$,
\begin{equation}
\epsilon_{ij}=\epsilon_\parallel\delta_{ij}+D\,n_in_j .
\label{biaxial}
\end{equation}
The trace is $3\epsilon_\parallel+D$, so that
\begin{equation}
\epsilon_{ii}-\tfrac13\mathrm{tr}\,\epsilon=D\left(n_i^2-\tfrac13\right)
\end{equation}
without summation over $i$. In a strong magnetic field along the unit vector $\mathbf b$ the line spacing is governed by $V_{bb}=\sum_{ij}b_iV_{ij}b_j$, as shown in the next section. Diagonal and off-diagonal terms are inserted separately from (\ref{diag}) and (\ref{shear}):
\begin{equation}
V_{bb}=\tfrac32S_{11}D\sum_ib_i^2\left(n_i^2-\tfrac13\right)
+2S_{44}D\sum_{i\ne j}b_ib_jn_in_j .
\end{equation}
Let $g=\sum_ib_i^2n_i^2$. Since $\sum_ib_i^2=1$, and since the double sum is $(\mathbf b\cdot\mathbf n)^2$ less its diagonal part $g$,
\begin{equation}
V_{bb}=D\left\{\tfrac32S_{11}\left(g-\tfrac13\right)
+2S_{44}\left[(\mathbf b\cdot\mathbf n)^2-g\right]\right\}.
\label{general}
\end{equation}

The phrase ``biaxial strain'' does not fix the film plane, and the answer depends on it. The four combinations of the two simplest planes and the two field directions are as follows.

For $\mathbf n$ and $\mathbf b$ both along $[001]$, $g=1$ and $(\mathbf b\cdot\mathbf n)^2=1$: the first term gives $S_{11}D$ and the second vanishes. For one vector along $[001]$ and the other along $[111]$, $g=(\mathbf b\cdot\mathbf n)^2=\tfrac13$, and both terms vanish. For both along $[111]$, $g=3\cdot\tfrac19=\tfrac13$ and $(\mathbf b\cdot\mathbf n)^2=1$, which leaves $2S_{44}D\cdot\tfrac23$. Thus
\begin{center}
\begin{tabular}{lcc}
film & $\mathbf b\parallel[001]$ & $\mathbf b\parallel[111]$\\
$(001)$ & $S_{11}D$ & $0$\\
$(111)$ & $0$ & $\tfrac43S_{44}D$
\end{tabular}
\end{center}

A $(001)$ film has no shear strain in the cube axes, so $S_{44}$ cannot be obtained from it with any field direction. In a $(111)$ film the three diagonal strains are equal, and $S_{11}$ drops out in the same way. Two films, or one film with a less symmetric normal, are needed for both constants.

Both films have an axial field gradient,
\begin{equation}
V_{ij}=\tfrac12V_{nn}(3n_in_j-\delta_{ij}),\qquad
V_{bb}=\tfrac12V_{nn}(3\cos^2\theta-1),
\label{axial}
\end{equation}
where $\theta$ is the angle between $\mathbf b$ and $\mathbf n$. The zeros of the table occur because $[001]$ and $[111]$ enclose the magic angle, $\cos^2\theta=\tfrac13$ or $\theta=54.74^\circ$. In the $(111)$ film the choice of cube diagonal matters: for $\mathbf b\parallel[11\bar1]$ one has $\cos^2\theta=\tfrac19$ and $V_{bb}=-\tfrac13V_{nn}=-\tfrac49S_{44}D$.

The table also holds for T and T$_h$ sites. There the $(001)$ film has $V_{zz}=S_{11}\epsilon_\perp+(S_{12}+S_{13})\epsilon_\parallel=S_{11}D$ by (\ref{trace}), and the same rule gives $V_{xx}=S_{13}D$ and $V_{yy}=S_{12}D$. Along $[111]$ the sum of the three vanishes. The tensor is no longer axial, however, so (\ref{axial}) and the second-order result below do not carry over to this film.

\subsection*{Normal strain of a free film}

The film surface carries no traction: $\sum_j\sigma_{ij}n_j=0$. With elastic constants $C_{11},C_{12},C_{44}$, cubic elasticity gives
\begin{equation}
\sigma_{ii}=(C_{11}-C_{12})\epsilon_{ii}+C_{12}\,\mathrm{tr}\,\epsilon,\qquad
\sigma_{ij}=2C_{44}\epsilon_{ij}\ (i\ne j).
\end{equation}
Let $K=C_{11}+2C_{12}$. For the $(001)$ film the condition is $C_{11}\epsilon_\perp+2C_{12}\epsilon_\parallel=0$, hence
\begin{equation}
D=-\left(\frac{2C_{12}}{C_{11}}+1\right)\epsilon_\parallel=-\frac{K}{C_{11}}\epsilon_\parallel .
\label{D001}
\end{equation}
For the $(111)$ film every diagonal strain is $\epsilon_\parallel+D/3$ and every off-diagonal one $D/3$. The diagonal stresses are $K(\epsilon_\parallel+D/3)$ and the others $2C_{44}D/3$. Each traction component contains one diagonal and two off-diagonal stresses, so
\begin{equation}
K\left(\epsilon_\parallel+\frac D3\right)+\frac{4C_{44}D}{3}=0,\qquad
D=-\frac{3K}{K+4C_{44}}\epsilon_\parallel .
\label{D111}
\end{equation}
In both cases the traction vanishes in all three components, which confirms that (\ref{biaxial}) needs no extra shear. For an elastically isotropic solid, $2C_{44}=C_{11}-C_{12}$ makes $K+4C_{44}=3C_{11}$, and (\ref{D111}) turns into (\ref{D001}).

\section{From field gradient to line spacing}

The energy of the nuclear charge density $\rho$ in the field gradient is $\tfrac12\sum_{ij}V_{ij}\int\rho\,x_ix_j\,d^3r$. Since $V$ is traceless, only the traceless part of the second moment contributes. Within the states of one spin $I$ this part is proportional to the symmetric traceless tensor formed from the spin operators, by the Wigner--Eckart theorem. Therefore $H_Q=\lambda\sum_{ij}V_{ij}I_iI_j$, with dimensionless $I_i$.

The constant $\lambda$ follows from the state $m=I$ in a field gradient axial about $z$. The electrostatic energy is
\begin{equation}
\tfrac14V_{zz}\int\rho\,(3z^2-r^2)\,d^3r=\tfrac14eQV_{zz},
\end{equation}
where the integral in this state defines $eQ$, with $e>0$ the elementary charge and $Q$ the quadrupole moment. The spin operator gives $\tfrac12\lambda V_{zz}[3I^2-I(I+1)]=\tfrac12\lambda V_{zz}I(2I-1)$. Equating the two,
\begin{equation}
H_Q=\frac{eQ}{2I(2I-1)}\sum_{ij}V_{ij}I_iI_j .
\label{HQ}
\end{equation}

Let the Zeeman term be $H_Z=-h\nu_0I_b$, with Larmor frequency $\nu_0>0$ (positive gyromagnetic ratio) and $I_b|m\rangle=m|m\rangle$. If $H_Q$ is small compared with $H_Z$, first-order perturbation theory needs the diagonal elements of (\ref{HQ}). Perpendicular to $\mathbf b$ the mean square of each spin component is $\tfrac12[I(I+1)-m^2]$, and the symmetrized cross products have zero mean. The two perpendicular diagonal elements of $V$ add to $-V_{bb}$. The mean of the sum in (\ref{HQ}) is thus
\begin{equation}
V_{bb}\left\{m^2-\tfrac12[I(I+1)-m^2]\right\}=\tfrac12V_{bb}[3m^2-I(I+1)].
\end{equation}
No axial symmetry of $V$ is assumed. With
\begin{equation}
\nu_b=\frac{3eQV_{bb}}{2I(2I-1)h}
\label{spacing}
\end{equation}
the levels are $E_m/h=-\nu_0m+\tfrac16\nu_b[3m^2-I(I+1)]$, and the transition from $m$ to $m-1$ has the frequency
\begin{equation}
\frac{E_{m-1}-E_m}{h}=\nu_0-\nu_b\left(m-\tfrac12\right).
\end{equation}
Neighbouring lines are $|\nu_b|$ apart, and the outermost lines $(2I-1)|\nu_b|$. The sign of $\nu_b$ fixes which transition lies on which side; to first order it does not change the set of line positions.

\section{What remains at the zeros}

When $V_{bb}=0$ the first-order splitting vanishes but $H_Q$ does not. For $I=\tfrac32$ and $|\nu_L|\ll\nu_0$ the remainder follows from second-order perturbation theory. Let $\nu_L$ be the value of $\nu_b$ for $\mathbf b\parallel\mathbf n$. From (\ref{axial}) and (\ref{HQ}), $H_Q/h=\tfrac16\nu_L[3I_n^2-I(I+1)]$. Take local axes with $z'$ along $\mathbf b$ and $\mathbf n$ in the $x'z'$ plane. At the magic angle $I_n=(I_{z'}+\sqrt2\,I_{x'})/\sqrt3$, and subtracting $I_{x'}^2+I_{y'}^2+I_{z'}^2$ from $3I_n^2$ gives
\begin{equation}
\frac{H_Q}{h}=\frac{\nu_L}{6}\left[\sqrt2\,(I_{z'}I_{x'}+I_{x'}I_{z'})+I_{x'}^2-I_{y'}^2\right].
\end{equation}
The first operator has elements $\pm\sqrt3$ between $\pm\tfrac32$ and $\pm\tfrac12$, and zero between $\tfrac12$ and $-\tfrac12$. The second has elements $\sqrt3$ between $\pm\tfrac32$ and $\mp\tfrac12$. The squared couplings, in frequency units, are therefore
\begin{equation}
\alpha^2=\frac{2\cdot3}{36}\nu_L^2=\frac{\nu_L^2}{6},\qquad
\beta^2=\frac{3}{36}\nu_L^2=\frac{\nu_L^2}{12}.
\end{equation}
The unperturbed levels differ by $\nu_0$ for the $\alpha$ couplings and by $2\nu_0$ for the $\beta$ couplings. Lower levels are pushed down and upper levels up, so the second-order shifts are
\begin{align}
\delta_{3/2}&=-\frac{\alpha^2+\beta^2/2}{\nu_0}, &
\delta_{1/2}&=\frac{\alpha^2-\beta^2/2}{\nu_0},\nonumber\\
\delta_{-1/2}&=-\delta_{1/2}, & \delta_{-3/2}&=-\delta_{3/2}.
\end{align}
Both satellites, $\tfrac32\to\tfrac12$ and $-\tfrac12\to-\tfrac32$, move by $2\alpha^2/\nu_0=\nu_L^2/(3\nu_0)$. The central line moves by $(\beta^2-2\alpha^2)/\nu_0=-\nu_L^2/(4\nu_0)$. The satellites lie above it by
\begin{equation}
\nu_{\rm sat}-\nu_{\rm cen}=\frac{7\nu_L^2}{12\nu_0}.
\label{second}
\end{equation}

The coincidence of the two satellites is not limited to second order. $H_Q$ couples only states $\pm\tfrac32$ with states $\pm\tfrac12$. Reversing the sign of the latter two states changes $H_Q$ into $-H_Q$ and leaves $H_Z$ alone, so $H_Z+H_Q$ and $H_Z-H_Q$ have the same spectrum. Time reversal changes the sign of $H_Z$ alone, so $-H_Z+H_Q$ also has this spectrum. But $-H_Z+H_Q=-(H_Z-H_Q)$; the spectrum is therefore symmetric about zero, and the lowest and highest level spacings are equal for any ratio $\nu_L/\nu_0$. Diagonalization at $\nu_0=0.7|\nu_L|$, far outside the perturbative range, confirms this.

\section{Worked example}

The parameters are round model values and describe no particular material: $I=\tfrac32$, $Q=0.20$ barn, $S_{11}=2\times10^{22}$ and $S_{44}=1\times10^{22}$ V/m$^2$, $C_{11},C_{12},C_{44}=120,50,60$ GPa, $\epsilon_\parallel=10^{-3}$, $\nu_0=100$ MHz. An isotropic response would need $S_{44}=1.5\times10^{22}$ V/m$^2$, so the model is anisotropic.

Here $K=120+2\cdot50=220$ GPa. For the $(001)$ film,
\begin{align}
D&=-\tfrac{220}{120}\times10^{-3}=-1.833\times10^{-3},\nonumber\\
V_{nn}&=S_{11}D=-3.667\times10^{19}\ \mathrm{V/m^2}.
\end{align}
For $I=\tfrac32$ equation (\ref{spacing}) reduces to $\nu_b=eQV_{bb}/(2h)$, which gives $\nu_L=-88.66$ kHz. With the field along $[001]$ the three lines are 88.66 kHz apart. For the $(111)$ film,
\begin{align}
D&=-\tfrac{3\cdot220}{220+4\cdot60}\times10^{-3}=-1.435\times10^{-3},\nonumber\\
V_{nn}&=\tfrac43S_{44}D=-1.913\times10^{19}\ \mathrm{V/m^2},
\end{align}
and $\nu_L=-46.26$ kHz, observed with the field along $[111]$.

With the field directions exchanged, the first-order spacing is zero. Equation (\ref{second}) then puts the satellites $7(88\,660)^2/(12\times10^8)=45.85$ Hz above the central line for the $(001)$ film and 12.48 Hz for the $(111)$ film. Diagonalizing the full spin Hamiltonian gives the same values to the digits shown.

\subsection*{Alignment}

The two satellites coincide only if the angle $\theta$ is set accurately; turning the field about the film normal at fixed $\theta$ does not separate them. A small tilt that changes $\theta$ moves them apart in opposite directions, while their midpoint stays above the central line by nearly the residue (\ref{second}). Expanding (\ref{axial}) about the magic angle, where $\sin\theta\cos\theta=\sqrt2/3$,
\begin{equation}
\nu_b\simeq-3\sin\theta\cos\theta\,\nu_L\,\delta\theta=-\sqrt2\,\nu_L\,\delta\theta .
\label{tilt}
\end{equation}
A tilt of $1^\circ$ towards the normal, $\delta\theta=-0.01745$, gives $-2.19$ kHz in the $(001)$ film; the unexpanded expression gives $-2.20$ kHz. This is nearly fifty times the second-order residue. By (\ref{tilt}), a first-order spacing below 45.85 Hz requires $|\delta\theta|<3.7\times10^{-4}$, about $0.02^\circ$.

At this precision the meaning of $[111]$ matters as well. The zero belongs to the diagonal of the undeformed cube. The diagonal of the strained cell has $\tan\theta=\sqrt2(1+\epsilon_\parallel)/(1+\epsilon_\perp)\simeq\sqrt2(1-D)$. Since $d\tan\theta/d\theta=1/\cos^2\theta=3$, its tilt is $\delta\theta\simeq-\sqrt2D/3$, and (\ref{tilt}) gives $\nu_b\simeq\tfrac23\nu_LD$. With the numbers above this is $+108$ Hz, more than twice the residue (\ref{second}).

\section{Use and limits}

An implementation can evaluate (\ref{D001}) or (\ref{D111}), then (\ref{general}), then (\ref{spacing}). For another film normal the traction condition must be solved anew, because the free surface can then develop a shear that (\ref{biaxial}) omits; the safe route is to insert the full strain in (\ref{diag}) and (\ref{shear}) and to project $V$ on $\mathbf b$. Tabulated constants must be checked for their convention: if $V_{yz}$ is written as a constant times tensor strain $\epsilon_{yz}$, that constant is $2S_{44}$.

In general the line spacing (\ref{spacing}) assumes that $H_Q$ is small compared with $H_Z$; in weaker fields (\ref{HQ}) and the Zeeman term must be diagonalized together. If the field gradient is axial about the film normal, as in (\ref{axial}), and the field lies along that normal, the two terms commute and the transition frequencies derived above are exact. The response (\ref{response}) is linear in strain, and the strain is taken as uniform: where the first-order splitting dominates, a small spread of $\epsilon_\parallel$ over the film broadens each satellite by its distance from $\nu_0$ times the relative spread of $\epsilon_\parallel$, while the central line, which exists for half-integer $I$, is unaffected to first order. At the zeros the shifts are quadratic in strain: each line, the central one included, is broadened by twice its distance from $\nu_0$ times the relative spread. The numerical output below lists the values for all four combinations of film and field.

\section*{Calculated quantities}
\begin{verbatim}
Invariant constants for T, Th, O, Td, Oh: 3 3 2 2 2
Td cluster: S12/S11 = -0.5000, S13/S11 = -0.5000
T cluster:  S12/S11 = -0.2008, S13/S11 = -0.7992
Spin I = 1.5, Q = 0.20 barn
S11 = 2.00e+22 V/m^2, S12 = -1.00e+22 V/m^2, S44 = 1.00e+22 V/m^2
C11, C12, C44 = 120, 50, 60 GPa
In-plane strain = 1.00e-03, Larmor frequency = 100 MHz
(001) film: normal strain = -8.3333e-04, D = -1.8333e-03
  B along [001]: V_bb = -3.6667e+19 V/m^2, signed spacing = -88.660 kHz
  B along [111]: V_bb = 0.0000e+00 V/m^2, signed spacing = 0.000 kHz
    satellites above central line: 45.85 Hz (second order: 45.85 Hz)
(111) film: normal strain = -4.3478e-04, D = -1.4348e-03
  B along [001]: V_bb = 0.0000e+00 V/m^2, signed spacing = 0.000 kHz
    satellites above central line: 12.48 Hz (second order: 12.48 Hz)
  B along [111]: V_bb = -1.9130e+19 V/m^2, signed spacing = -46.257 kHz
(001) film, B tilted 1 degree from [111] to normal: signed spacing = -2201.4 Hz
(001) film, B along strained lattice diagonal: signed spacing = 108.3 Hz
Angle between [001] and [111] = 54.7356 degrees
Isotropic response would need S44 = 1.50e+22 V/m^2
\end{verbatim}
